# Inductive loops from coverage relaxation in two-step copper deposition: test program

```python
# Result under test: for Cu2+ + e -> Cu+(ads), Cu+(ads) + e -> Cu, the faradaic
# admittance is Yinf + A/(1 + j w tau), with A = G*D/S and tau = q/S.
# The coverage branch is inductive when A > 0; the whole electrode shows
# a positive-reactance loop when A*tau > C.
# Symbols: eta cathodic overpotential (V), theta coverage, rates in mA/cm2,
# q charge of one electron per site (mC/cm2), C double layer (mF/cm2),
# S sum of rate constants, G = d(v1-v2)/d eta, D = d(v1+v2)/d theta.
# Parameter tuple p = (exchange rate 1, exchange rate 2, equilibrium coverage,
# transfer coefficient 1, transfer coefficient 2).
import numpy as np
from scipy.constants import R, physical_constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

FARADAY = physical_constants["Faraday constant"][0]
T = 298.15
f = FARADAY / (R * T)
q = 0.280            # mC/cm2
C = 0.030            # mF/cm2
p_ex = (0.30, 1.00, 0.25, 0.60, 0.40)
eta_ex = 0.120
diffusivity = 6e-6   # cm2/s
layer = 20e-4        # cm
c_cu2 = 0.5e-3       # mol/cm3
c_cu1 = 6e-7         # mol/cm3, dissolved Cu+ at equilibrium, rough
i_lim = 2 * FARADAY * diffusivity * c_cu2 / layer * 1e3   # mA/cm2


def net_rates(eta, theta, p, u=1.0, w=0.0):
    """Net rates; u = surface/bulk Cu2+, w = lateral repulsion in RT."""
    j1, j2, t0, b1, b2 = p
    x = f * eta
    s = np.exp(w * (theta - t0) / 2)
    free, filled = (1 - theta) / (1 - t0), theta / t0
    v1 = j1 * (u * free * np.exp(b1 * x) / s
               - filled * np.exp(-(1 - b1) * x) * s)
    v2 = j2 * (filled * np.exp(b2 * x) * s
               - free * np.exp(-(1 - b2) * x) / s)
    return np.array([v1, v2])


def find_theta(eta, p, u=1.0, w=0.0):
    def balance(th):
        v = net_rates(eta, th, p, u, w)
        return v[0] - v[1]
    return brentq(balance, 0.0, 1.0, xtol=1e-15, rtol=1e-15)


def steady(eta, p, limit=None, w=0.0):
    """Steady coverage, surface concentration ratio and current."""
    def current(u):
        return net_rates(eta, find_theta(eta, p, u, w), p, u, w).sum()
    u = 1.0
    if limit is not None:
        u = brentq(lambda z: z - 1 + current(z) / limit, 1e-9, 1.0,
                   xtol=1e-14, rtol=1e-14)
    return find_theta(eta, p, u, w), u, current(u)


def formula(eta, p):
    """Closed-form results of the derivation."""
    j1, j2, t0, b1, b2 = p
    x = f * eta
    k1 = j1 / (1 - t0) * np.exp(b1 * x)
    k1r = j1 / t0 * np.exp(-(1 - b1) * x)
    k2 = j2 / t0 * np.exp(b2 * x)
    k2r = j2 / (1 - t0) * np.exp(-(1 - b2) * x)
    S = k1 + k1r + k2 + k2r
    th = (k1 + k2r) / S
    r1, r2 = k1r * th, k2r * (1 - th)
    v = k1 * (1 - th) - r1
    G = f * ((b1 - b2) * v + r1 - r2)
    D = k2 + k2r - k1 - k1r
    return dict(theta=th, v=v, r1=r1, r2=r2, G=G, D=D, S=S, A=G * D / S,
                tau=q / S, Yinf=f * ((b1 + b2) * v + r1 + r2))


def measured(eta, p, h=2e-5):
    """Slopes of the current: coverage relaxed, and coverage frozen."""
    th = find_theta(eta, p)
    relaxed = (steady(eta + h, p)[2] - steady(eta - h, p)[2]) / (2 * h)
    frozen = (net_rates(eta + h, th, p).sum()
              - net_rates(eta - h, th, p).sum()) / (2 * h)
    return relaxed, frozen


def impedance(freq, eta, p, limit=None, escape=False, w=0.0):
    """Impedance (ohm cm2) from numerical slopes of the rate laws."""
    th, u, _ = steady(eta, p, limit, w)
    h = 1e-5
    de = (net_rates(eta + h, th, p, u, w)
          - net_rates(eta - h, th, p, u, w)) / (2 * h)
    dt = (net_rates(eta, th + h, p, u, w)
          - net_rates(eta, th - h, p, u, w)) / (2 * h)
    du = (net_rates(eta, th, p, u + h, w)
          - net_rates(eta, th, p, u - h, w))[0] / (2 * h)
    jw = 2j * np.pi * np.asarray(freq)
    s = np.sqrt(jw * layer**2 / diffusivity)
    N = np.tanh(s) / s
    M = 0 * N if limit is None else N / (limit / 2 + du * N)
    leak = 0 * N
    if escape:   # free exchange with dissolved Cu+; steady escape left out
        c_now = c_cu1 * th / (1 - th) * (1 - p[2]) / p[2]
        leak = (1e3 * FARADAY * c_now * diffusivity / layer / N
                / (th * (1 - th)))
    d_th = ((de[0] - de[1] - du * M * de[0])
            / (jw * q + leak - dt[0] + dt[1] + du * M * dt[0]))
    d_u = -M * (de[0] + dt[0] * d_th)
    return 1e3 / (de.sum() + dt.sum() * d_th + du * d_u + jw * C)


# Random cases: sign and size of A, and visibility of the loop
rng = np.random.default_rng(7)
worst, n_low, n_high, n_hidden, n_cases = 0.0, 0, 0, 0, 300
for _ in range(n_cases):
    p = (10**rng.uniform(-1.5, 1.5), 10**rng.uniform(-1.5, 1.5),
         rng.uniform(0.02, 0.98), rng.uniform(0.2, 0.8),
         rng.uniform(0.2, 0.8))
    eta = rng.uniform(0.0, 0.25)
    F_ = formula(eta, p)
    y0, yinf = measured(eta, p)
    worst = max(worst, abs(y0 - yinf - F_["A"]) / yinf,
                abs(yinf / F_["Yinf"] - 1))
    grid = np.logspace(-3, 3, 150) / (2 * np.pi * F_["tau"])
    loop_seen = impedance(grid, eta, p).imag.max() > 0
    assert loop_seen == (F_["A"] * F_["tau"] > C)
    n_low += F_["A"] > 0 and F_["D"] > 0
    n_high += F_["A"] > 0 and F_["D"] < 0
    n_hidden += F_["A"] > 0 and not loop_seen
    y0, yinf = measured(0.0, p)
    at_rest = -f * (p[0] - p[1])**2 / (p[0] + p[1])
    assert abs(y0 - yinf - at_rest) < 1e-5 * yinf
    assert y0 <= yinf * (1 + 1e-5)
assert worst < 1e-5 and n_low > 0 and n_high > 0 and n_hidden > 0

# Time integration of the nonlinear coverage equation, sinusoidal potential
E = formula(eta_ex, p_ex)
i_ex = 2 * E["v"]
A, tau = E["A"], E["tau"]
theta_ex = find_theta(eta_ex, p_ex)
assert abs(theta_ex - E["theta"]) < 1e-10


def coverage_rate(eta, th):
    v = net_rates(eta, th, p_ex)
    return (v[0] - v[1]) / q


time_error = 0.0
for freq in (3.0, 20.0, 100.0):
    amp, om = 2e-4, 2 * np.pi * freq
    start = np.ceil(25 * tau * freq) / freq
    t = start + np.arange(400) / (400 * freq)
    sol = solve_ivp(
        lambda s, y: [coverage_rate(eta_ex + amp * np.sin(om * s), y[0])],
        (0, start + 1 / freq), [theta_ex], method="DOP853", t_eval=t,
        rtol=1e-10, atol=1e-12, max_step=1 / (40 * freq))
    cur = net_rates(eta_ex + amp * np.sin(om * t), sol.y[0], p_ex).sum(axis=0)
    y_time = 2 / amp * np.mean(cur * (np.sin(om * t) + 1j * np.cos(om * t)))
    y_form = E["Yinf"] + A / (1 + 1j * om * tau)
    time_error = max(time_error, abs(y_time / y_form - 1))
    assert y_time.imag < 0
assert time_error < 1e-4

# Potential step of 1 mV: jump, then slow further rise
step = 1e-3
jump = net_rates(eta_ex + step, theta_ex, p_ex).sum() - i_ex
final = steady(eta_ex + step, p_ex)[2] - i_ex
sol = solve_ivp(lambda s, y: [coverage_rate(eta_ex + step, y[0])], (0, tau),
                [theta_ex], rtol=1e-10, atol=1e-13)
at_tau = net_rates(eta_ex + step, sol.y[0, -1], p_ex).sum() - i_ex
fraction = (at_tau - jump) / (final - jump)
assert final > jump > 0 and abs(fraction - (1 - np.exp(-1))) < 0.02

# Upper crossing of the real axis
f_cross = np.sqrt(A * tau / C - 1) / (2 * np.pi * tau)
f_num = brentq(lambda z: impedance(z, eta_ex, p_ex).imag, 5.0, 1000.0)
assert abs(f_num / f_cross - 1) < 1e-5

# Irreversible limit: size of A*tau and its largest value over coverage
sizes = []
for j2 in np.logspace(0, 3, 300):
    p = (0.30, j2, 0.25, 0.60, 0.40)
    y0, yinf = measured(0.5, p)
    th = find_theta(0.5, p)
    dv = net_rates(0.5, th + 1e-5, p) - net_rates(0.5, th - 1e-5, p)
    at = (y0 - yinf) * q / (-(dv[0] - dv[1]) / 2e-5)
    law = q * f * 0.2 * th * (1 - th) * (1 - 2 * th)
    assert abs(at - law) < 1e-4 * q * f * 0.2
    sizes.append(at)
best = q * f * 0.2 / (6 * np.sqrt(3))
assert abs(max(sizes) / best - 1) < 1e-3

# Overpotentials at which the behaviour changes
eta_sign = brentq(lambda z: formula(z, p_ex)["G"], 1e-4, eta_ex)
eta_seen = brentq(lambda z: formula(z, p_ex)["A"] * formula(z, p_ex)["tau"]
                  - C, eta_sign, eta_ex)
eta_top = brentq(lambda z: formula(z, p_ex)["D"], eta_ex, 0.5)
for z, sign in ((eta_sign - 0.003, -1), (eta_sign + 0.003, 1),
                (eta_top - 0.01, 1), (eta_top + 0.01, -1)):
    y0, yinf = measured(z, p_ex)
    assert np.sign(y0 - yinf) == sign

# Contrast cases with other transfer coefficients
p_equal = p_ex[:3] + (0.5, 0.5)
p_swap = p_ex[:3] + (0.4, 0.6)
contrast = []
for p in (p_equal, p_swap):
    y0, yinf = measured(eta_ex, p)
    assert y0 < yinf
    contrast.append(formula(eta_ex, p))

# Neglected effects
h = 1e-5
slope = (steady(eta_ex + h, p_ex, i_lim)[2]
         - steady(eta_ex - h, p_ex, i_lim)[2]) / (2 * h)
z_dc = impedance(1e-5, eta_ex, p_ex, i_lim)
assert abs(z_dc.real * slope / 1e3 - 1) < 1e-5
freqs = np.logspace(-2, 4, 3001)
variants = {
    "coverage only": {},
    "with Cu2+ diffusion": dict(limit=i_lim),
    "with Cu+ exchange": dict(escape=True),
    "with both": dict(limit=i_lim, escape=True),
    "repulsion 2 RT": dict(w=2.0),
    "attraction 2 RT": dict(w=-2.0)}
loops = {}
for name, options in variants.items():
    im = impedance(freqs, eta_ex, p_ex, **options).imag
    inside = freqs[im > 0]
    assert im.max() > 0
    loops[name] = (im.max(), freqs[im.argmax()], inside.min(), inside.max())
peak, f_peak = loops["coverage only"][:2]
assert loops["with Cu2+ diffusion"][2] > 0.1
lead = 1e-6
lead_reactance = 2 * np.pi * f_peak * lead
assert lead_reactance < 0.01 * peak

print(f"temperature {T:.2f} K; F/RT {f:.2f} 1/V")
print(f"site charge q {q*1e3:.0f} uC/cm2; double layer C {C*1e3:.0f} uF/cm2")
print(f"exchange rates, steps 1 and 2: {p_ex[0]:.2f}, {p_ex[1]:.2f} mA/cm2")
print(f"equilibrium coverage {p_ex[2]:.2f}; beta1 {p_ex[3]:.2f}, "
      f"beta2 {p_ex[4]:.2f}")
print(f"overpotential {eta_ex*1e3:.0f} mV; current {i_ex:.2f} mA/cm2")
print(f"steady coverage {theta_ex:.4f}; net step rate v {E['v']:.3f} mA/cm2")
print(f"reverse rates, steps 1 and 2: {E['r1']:.4f}, {E['r2']:.4f} mA/cm2")
print(f"G {E['G']:.2f} mS/cm2; D {E['D']:.2f} mA/cm2; S {E['S']:.2f} mA/cm2")
print(f"relaxation time tau {tau*1e3:.2f} ms")
print(f"Yinf {E['Yinf']:.1f} mS/cm2; A {A:.2f} mS/cm2")
print(f"charge-transfer resistance 1/Yinf {1e3/E['Yinf']:.3f} ohm cm2")
print(f"polarization resistance 1/(Yinf+A) {1e3/(E['Yinf']+A):.3f} ohm cm2")
print(f"A*tau {A*tau*1e3:.1f} uF/cm2; ratio to C {A*tau/C:.2f}")
print(f"equivalent branch: 1/A {1e3/A:.1f} ohm cm2, "
      f"tau/A {1e3*tau/A:.3f} H cm2")
print(f"upper end of loop {f_cross:.1f} Hz")
print(f"1 mV step: jump {jump*1e3:.1f}, final rise {final*1e3:.1f} uA/cm2")
print(f"part of slow rise done after tau: {fraction:.3f}")
print(f"A changes sign at {eta_sign*1e3:.1f} mV; "
      f"loop visible from {eta_seen*1e3:.1f} mV")
print(f"A changes sign again at {eta_top*1e3:.0f} mV, where current would be "
      f"{2*formula(eta_top, p_ex)['v']:.0f} mA/cm2")
rest = formula(0.0, p_ex)
print(f"at equilibrium: A {rest['A']:.2f}, Yinf {rest['Yinf']:.2f} mS/cm2")
for label, c in zip(("beta 0.5/0.5", "beta 0.4/0.6"), contrast):
    print(f"{label}: coverage {c['theta']:.4f}, A {c['A']:.3f} mS/cm2, "
          f"A*tau {c['A']*c['tau']*1e3:.2f} uF/cm2")
print(f"largest irreversible A*tau for beta difference 0.2: "
      f"{best*1e3:.1f} uF/cm2")
print(f"coverage at that maximum {(1-1/np.sqrt(3))/2:.4f}")
print(f"smallest beta difference for a loop, irreversible: "
      f"{C*6*np.sqrt(3)/(q*f):.4f}")
print(f"site charge below which example loop vanishes: "
      f"{q*C/(A*tau)*1e3:.1f} uC/cm2")
print(f"Cu2+ {c_cu2*1e3:.1f} mol/L; D {diffusivity:.1e} cm2/s; "
      f"layer {layer*1e4:.0f} um")
print(f"limiting current {i_lim:.0f} mA/cm2; "
      f"diffusion time {layer**2/diffusivity:.2f} s")
print(f"dissolved Cu+ {c_cu1*1e3:.1e} mol/L; steady escape at most about "
      f"{1e3*FARADAY*diffusivity*c_cu1/layer:.2f} mA/cm2")
print("loop: peak Im Z (ohm cm2), peak frequency, range (Hz)")
for name, (a, b, lo, hi) in loops.items():
    low = "down to scan limit" if lo <= freqs[0] * 1.001 else f"from {lo:.2f}"
    print(f"  {name}: {a:.4f}, {b:.1f}, {low} to {hi:.1f}")
print(f"lead inductance {lead*1e6:.0f} uH: reactance at peak "
      f"{lead_reactance:.1e} ohm")
print(f"random cases {n_cases}: inductive with D>0 {n_low}, "
      f"with D<0 {n_high}, hidden by C {n_hidden}")
print(f"largest error: slopes {worst:.1e}, time integration {time_error:.1e}")
print("checks complete")
```

Output:

```
temperature 298.15 K; F/RT 38.92 1/V
site charge q 280 uC/cm2; double layer C 30 uF/cm2
exchange rates, steps 1 and 2: 0.30, 1.00 mA/cm2
equilibrium coverage 0.25; beta1 0.60, beta2 0.40
overpotential 120 mV; current 10.43 mA/cm2
steady coverage 0.2037; net step rate v 5.213 mA/cm2
reverse rates, steps 1 and 2: 0.0377, 0.0644 mA/cm2
G 39.54 mS/cm2; D 19.21 mA/cm2; S 32.77 mA/cm2
relaxation time tau 8.55 ms
Yinf 206.9 mS/cm2; A 23.18 mS/cm2
charge-transfer resistance 1/Yinf 4.834 ohm cm2
polarization resistance 1/(Yinf+A) 4.347 ohm cm2
A*tau 198.1 uF/cm2; ratio to C 6.60
equivalent branch: 1/A 43.1 ohm cm2, tau/A 0.369 H cm2
upper end of loop 44.1 Hz
1 mV step: jump 208.9, final rise 232.5 uA/cm2
part of slow rise done after tau: 0.638
A changes sign at 55.4 mV; loop visible from 59.7 mV
A changes sign again at 296 mV, where current would be 400 mA/cm2
at equilibrium: A -14.67, Yinf 50.60 mS/cm2
beta 0.5/0.5: coverage 0.0932, A -3.364 mS/cm2, A*tau -20.61 uF/cm2
beta 0.4/0.6: coverage 0.0406, A -24.814 mS/cm2, A*tau -100.98 uF/cm2
largest irreversible A*tau for beta difference 0.2: 209.7 uF/cm2
coverage at that maximum 0.2113
smallest beta difference for a loop, irreversible: 0.0286
site charge below which example loop vanishes: 42.4 uC/cm2
Cu2+ 0.5 mol/L; D 6.0e-06 cm2/s; layer 20 um
limiting current 289 mA/cm2; diffusion time 0.67 s
dissolved Cu+ 6.0e-04 mol/L; steady escape at most about 0.17 mA/cm2
loop: peak Im Z (ohm cm2), peak frequency, range (Hz)
  coverage only: 0.1740, 15.5, down to scan limit to 44.1
  with Cu2+ diffusion: 0.1691, 15.7, from 1.76 to 42.7
  with Cu+ exchange: 0.1509, 13.2, down to scan limit to 40.4
  with both: 0.1445, 13.6, from 1.35 to 39.1
  repulsion 2 RT: 0.0967, 16.8, down to scan limit to 40.0
  attraction 2 RT: 0.3082, 13.4, down to scan limit to 47.4
lead inductance 1 uH: reactance at peak 9.7e-05 ohm
random cases 300: inductive with D>0 40, with D<0 38, hidden by C 26
largest error: slopes 6.2e-08, time integration 2.7e-06
checks complete
```
